**Hellmann-Feynman force, energy slope and Pulay term for H2+**

The program tests $-dE/dR=F_{\rm HF}+F_{\rm P}$ for $\mathrm{H_2^+}$ with one s Gaussian of constant exponent centred on each proton. Here $E$ is the total energy, $R$ the proton separation, $F_{\rm HF}$ the electrostatic force on one proton and $F_{\rm P}$ the Pulay term from the motion of its basis function. At three separations it asserts that the closed formulas agree with spatial integration and with energy differences in which the proton and the function are moved together or separately. It also asserts the long-range limits, the position of the energy minimum, and a repulsive $F_{\rm HF}$ at all scanned separations. At $R=2$ bohr the output gives $F_{\rm HF}=3.507$, $-dE/dR=1.072$ and $F_{\rm P}=-2.435$ eV/Å. In a larger basis with p and d functions the Pulay term falls to $-0.0023$ eV/Å, which is still about one sixth of the small energy force found there.

## Verification by program

```python
"""H2+ with one normalized s Gaussian of constant exponent on each proton.
Result under test: -dE/dR = F_HF + F_P, where F_HF is the electrostatic
(Hellmann-Feynman) force on proton B and
F_P = -<d g_B/dB | H - E_el | g_A + g_B>/(1+S) is the Pulay term.
A is at z=0, B at z=R; positive forces point outward (increasing R).
g_A, g_B: basis functions; S: their overlap; E_el: electronic energy;
alpha: exponent; field(d): field of a unit Gaussian cloud of exponent 2 alpha.
All calculations use atomic units; printed values use eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants, angstrom
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf
from pyscf import gto

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] / angstrom
FORCE = HARTREE / BOHR
alpha_angstrom = 1.4
alpha = alpha_angstrom * BOHR**2
R0 = 2.0


def field(d):
    return (erf(np.sqrt(2*alpha)*d)/d**2
            - 2*np.sqrt(2*alpha/np.pi)*np.exp(-2*alpha*d*d)/d)


def closed_forms(R):
    """Analytic matrix elements, their derivatives, energies and forces."""
    S = np.exp(-alpha*R*R/2)
    dS = -alpha*R*S
    root = np.sqrt(alpha/2)
    e = erf(root*R)
    T = alpha/2*(3-alpha*R*R)*S
    dT = alpha/2*(3-alpha*R*R)*dS - alpha**2*R*S
    U = -2*S*e/R
    de_over_R = 2*root/np.sqrt(np.pi)*np.exp(-alpha*R*R/2)/R - e/R**2
    dU = -2*dS*e/R - 2*S*de_over_R
    HAA = (1.5*alpha - 2*np.sqrt(2*alpha/np.pi)
           - erf(np.sqrt(2*alpha)*R)/R)
    HAB = T + 2*U
    Eel = (HAA+HAB)/(1+S)
    far, mid = field(R), field(R/2)
    FHF = 1/R**2 - (far+2*S*mid)/(2*(1+S))
    total = 1/R**2 - (far+dT+2*dU-Eel*dS)/(1+S)
    pulay = -(far/2+dT+2*dU-S*mid-Eel*dS)/(1+S)
    return dict(S=S, dS=dS, T=T, dT=dT, U=U, dU=dU, HAA=HAA, HAB=HAB,
                Eel=Eel, E=Eel+1/R, far=far, mid=mid,
                FHF=FHF, total=total, pulay=pulay)


def interval_rule(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return (high-low)/2*x+(high+low)/2, (high-low)/2*w


def spheroidal_integrals(R):
    """Matrix elements and Pulay term by direct spatial integration."""
    a = R/2
    xi, wx = interval_rule(120, 1, 1+9/a)
    eta, we = interval_rule(80, -1, 1)
    x, y = xi[:, None], eta[None, :]
    weight = 2*np.pi*a**3*(x*x-y*y)*wx[:, None]*we[None, :]
    rA, rB = a*(x+y), a*(x-y)
    norm = (2*alpha/np.pi)**0.75
    gA, gB = norm*np.exp(-alpha*rA**2), norm*np.exp(-alpha*rB**2)
    moved_B = 2*alpha*(a*x*y-a)*gB
    kinetic_A = (3*alpha-2*alpha**2*rA**2)*gA
    kinetic_B = (3*alpha-2*alpha**2*rB**2)*gB
    HgA = kinetic_A-(1/rA+1/rB)*gA
    HgB = kinetic_B-(1/rA+1/rB)*gB

    def integral(values):
        return np.sum(weight*values)

    S = integral(gA*gB)
    HAA, HAB = integral(gA*HgA), integral(gB*HgA)
    Eel = (HAA+HAB)/(1+S)
    pulay = -integral(moved_B*(HgA+HgB-Eel*(gA+gB)))/(1+S)
    return dict(S=S, HAA=HAA, HAB=HAB, Eel=Eel, pulay=pulay,
                T=integral(gB*kinetic_A), U=integral(-gA*gB/rA),
                dS=integral(moved_B*gA), dT=integral(moved_B*kinetic_A),
                half_far=integral(-moved_B*gB/rA),
                dU=integral(-moved_B*gA/rA),
                dU_fixed_proton=integral(-moved_B*gA/rB))


def electrostatic_force(R):
    """Coulomb force on B by integrating the electron density around B."""
    r, wr = interval_rule(240, 0, R+9)
    u, wu = interval_rule(160, -1, 1)
    r, u = r[:, None], u[None, :]
    norm = (2*alpha/np.pi)**0.75
    gA = norm*np.exp(-alpha*(r*r+R*R+2*r*R*u))
    gB = norm*np.exp(-alpha*r*r)
    S = spheroidal_integrals(R)["S"]
    density = (gA+gB)**2/(2*(1+S))
    return 1/R**2+np.sum(2*np.pi*density*u*wr[:, None]*wu[None, :])


single = [[0, [alpha, 1.0]]]
exponents = [0.1*3**k for k in range(7)]
large = ([[0, [a, 1.0]] for a in exponents]
         + [[1, [a, 1.0]] for a in exponents]
         + [[2, [a, 1.0]] for a in exponents[:4]])


def diagonalized_energy(function_R, proton_R, basis):
    """Lowest total energy; function centres and protons move separately."""
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, function_R)]],
                basis={"H": basis}, charge=1, spin=1, unit="Bohr", verbose=0)
    H = mol.intor("int1e_kin")
    for z in (0.0, proton_R):
        with mol.with_rinv_origin((0.0, 0.0, z)):
            H = H-mol.intor("int1e_rinv")
    return eigh(H, mol.intor("int1e_ovlp"), eigvals_only=True)[0]+1/proton_R


def displacement_forces(R, basis, h=1e-3):
    def force(function_step, proton_step):
        plus = diagonalized_energy(R+function_step, R+proton_step, basis)
        minus = diagonalized_energy(R-function_step, R-proton_step, basis)
        return -(plus-minus)/(2*h)
    return force(h, h), force(0, h), force(h, 0)


# Matrix elements and forces from definitions, at several separations.
for R in (1.3, R0, 3.1):
    c, q = closed_forms(R), spheroidal_integrals(R)
    for name in ("S", "HAA", "HAB", "Eel", "T", "U", "dS", "dT", "dU",
                 "pulay"):
        assert abs(c[name]-q[name]) < 1e-8, (R, name, c[name], q[name])
    assert abs(c["far"]/2-q["half_far"]) < 1e-8
    assert abs(c["dU"]-c["S"]*c["mid"]-q["dU_fixed_proton"]) < 1e-8
    assert abs(c["FHF"]-electrostatic_force(R)) < 1e-8
    assert abs(c["E"]-diagonalized_energy(R, R, single)) < 1e-9
    moved = displacement_forces(R, single)
    # Central differences have an error of order h squared.
    for numeric, name in zip(moved, ("total", "FHF", "pulay")):
        assert abs(numeric-c[name]) < 3e-6, (R, name, numeric, c[name])
    assert abs(q["pulay"]-(moved[0]-electrostatic_force(R))) < 3e-6

c = closed_forms(R0)
assert c["FHF"] > c["total"] > 0 > c["pulay"]

# Long-range electrostatic force despite a flat energy curve.
# Near degeneracy makes one-sided finite displacements unsuitable here, so
# the separate forces are integrated for the symmetric state. Moving proton
# and function together preserves the symmetry and is safe.
R_far = 10.0
far_scaled = electrostatic_force(R_far)*R_far**2
far_pulay_scaled = spheroidal_integrals(R_far)["pulay"]*R_far**2
step = 1e-3
far_total = -(diagonalized_energy(R_far+step, R_far+step, single)
              - diagonalized_energy(R_far-step, R_far-step, single))/(2*step)
assert abs(far_scaled-0.5) < 2e-3
assert abs(far_total*R_far**2) < 2e-3
assert abs(far_pulay_scaled+0.5) < 2e-3

# Beyond the scan S is below 1/6, where positivity follows analytically.
scan = np.linspace(0.1, 5.0, 2000)
assert closed_forms(scan[-1])["S"] < 1/6
assert np.all(closed_forms(scan)["FHF"] > 0)
R_min = brentq(lambda R: closed_forms(R)["total"], 1.5, 3.0)
direct_min = minimize_scalar(lambda R: diagonalized_energy(R, R, single),
                             bounds=(1.5, 3.0), method="bounded",
                             options={"xatol": 1e-7})
assert abs(R_min-direct_min.x) < 1e-4
at_min = closed_forms(R_min)

# A flexible basis must greatly reduce the Pulay term.
large_moves = displacement_forces(R0, large, h=3e-4)
large_energy = diagonalized_energy(R0, R0, large)
assert large_energy < c["E"]
assert abs(large_moves[2]) < 0.1*abs(c["pulay"])
assert abs(large_moves[0]-large_moves[1]-large_moves[2]) < 3e-6


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Proton separation R", R0*BOHR, "angstrom")
show("Gaussian exponent alpha", alpha_angstrom, "angstrom^-2", 1)
show("alpha R^2", alpha*R0**2, "(dimensionless)")
show("Overlap S", c["S"], "(dimensionless)")
show("Coulomb constant e^2/(4 pi eps0)", HARTREE*BOHR, "eV angstrom")
for label, name in (("H_AA", "HAA"), ("H_AB", "HAB"), ("T_AB", "T"),
                    ("U", "U"), ("Electronic energy E_el", "Eel"),
                    ("Total energy E", "E")):
    show(label, c[name]*HARTREE, "eV")
show("Proton repulsion force 1/R^2", FORCE/R0**2, "eV/angstrom")
show("Unit-cloud force f(R)", c["far"]*FORCE, "eV/angstrom")
show("Unit-cloud force f(R/2)", c["mid"]*FORCE, "eV/angstrom")
show("Electron pull on B", (1/R0**2-c["FHF"])*FORCE, "eV/angstrom")
show("Derivative S'", c["dS"]/BOHR, "angstrom^-1")
show("Derivative T_AB'", c["dT"]*FORCE, "eV/angstrom")
show("Derivative 2U'", 2*c["dU"]*FORCE, "eV/angstrom")
show("Overlap term -E_el S'", -c["Eel"]*c["dS"]*FORCE, "eV/angstrom")
show("Pulay piece f(R)/2", c["far"]*FORCE/2, "eV/angstrom")
show("Pulay piece -S f(R/2)", -c["S"]*c["mid"]*FORCE, "eV/angstrom")
show("Energy slope dE/dR", -c["total"]*FORCE, "eV/angstrom")
for label, name in (("Energy force -dE/dR", "total"),
                    ("Hellmann-Feynman force", "FHF"),
                    ("Pulay term", "pulay")):
    show(label, c[name]*FORCE, "eV/angstrom")
    show(label+" (conversion)", c[name], "hartree/bohr", 6)
show("Ratio F_HF/(-dE/dR)", c["FHF"]/c["total"], "(dimensionless)", 3)
q0 = spheroidal_integrals(R0)
moves0 = displacement_forces(R0, single)
show("Pulay term by spatial integration", q0["pulay"]*FORCE, "eV/angstrom")
show("Force, proton and function moved", moves0[0]*FORCE, "eV/angstrom")
show("Force, proton alone moved", moves0[1]*FORCE, "eV/angstrom")
show("Force, function alone moved", moves0[2]*FORCE, "eV/angstrom")
show("Separation at energy minimum", R_min*BOHR, "angstrom")
show("F_HF at energy minimum", at_min["FHF"]*FORCE, "eV/angstrom")
show("Pulay term at energy minimum", at_min["pulay"]*FORCE, "eV/angstrom")
show("Large separation tested", R_far*BOHR, "angstrom")
show("There, F_HF R^2/(Coulomb constant)", far_scaled, "(dimensionless)")
show("There, F_P R^2/(Coulomb constant)", far_pulay_scaled,
     "(dimensionless)")
print("Larger basis: shells per proton (s, p, d):",
      *(sum(shell[0] == l for shell in large) for l in range(3)))
show("Larger basis: total energy", large_energy*HARTREE, "eV")
show("Larger basis: -dE/dR", large_moves[0]*FORCE, "eV/angstrom", 5)
show("Larger basis: F_HF", large_moves[1]*FORCE, "eV/angstrom", 5)
show("Larger basis: Pulay term", large_moves[2]*FORCE, "eV/angstrom", 5)
print("done: every assertion held")
```

Output:

```
Proton separation R: 1.0584 angstrom
Gaussian exponent alpha: 1.4 angstrom^-2
alpha R^2: 1.5682 (dimensionless)
Overlap S: 0.4565 (dimensionless)
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
H_AA: -24.6255 eV
H_AB: -16.1299 eV
T_AB: 3.4868 eV
U: -9.8083 eV
Electronic energy E_el: -27.9810 eV
Total energy E: -14.3753 eV
Proton repulsion force 1/R^2: 12.8555 eV/angstrom
Unit-cloud force f(R): 11.5819 eV/angstrom
Unit-cloud force f(R/2): 17.1425 eV/angstrom
Electron pull on B: 9.3490 eV/angstrom
Derivative S': -0.6765 angstrom^-1
Derivative T_AB': -12.3827 eV/angstrom
Derivative 2U': 36.8922 eV/angstrom
Overlap term -E_el S': -18.9278 eV/angstrom
Pulay piece f(R)/2: 5.7909 eV/angstrom
Pulay piece -S f(R/2): -7.8262 eV/angstrom
Energy slope dE/dR: -1.0717 eV/angstrom
Energy force -dE/dR: 1.0717 eV/angstrom
Energy force -dE/dR (conversion): 0.020842 hartree/bohr
Hellmann-Feynman force: 3.5065 eV/angstrom
Hellmann-Feynman force (conversion): 0.068191 hartree/bohr
Pulay term: -2.4348 eV/angstrom
Pulay term (conversion): -0.047349 hartree/bohr
Ratio F_HF/(-dE/dR): 3.272 (dimensionless)
Pulay term by spatial integration: -2.4348 eV/angstrom
Force, proton and function moved: 1.0717 eV/angstrom
Force, proton alone moved: 3.5065 eV/angstrom
Force, function alone moved: -2.4348 eV/angstrom
Separation at energy minimum: 1.1283 angstrom
F_HF at energy minimum: 2.5566 eV/angstrom
Pulay term at energy minimum: -2.5566 eV/angstrom
Large separation tested: 5.2918 angstrom
There, F_HF R^2/(Coulomb constant): 0.5000 (dimensionless)
There, F_P R^2/(Coulomb constant): -0.5000 (dimensionless)
Larger basis: shells per proton (s, p, d): 7 7 4
Larger basis: total energy: -16.3965 eV
Larger basis: -dE/dR: -0.01379 eV/angstrom
Larger basis: F_HF: -0.01152 eV/angstrom
Larger basis: Pulay term: -0.00227 eV/angstrom
done: every assertion held
```
